\section*{Kalman tracking of film growth and the diagnosis of its innovations}

\section{How many more cycles?}

An Al$_2$O$_3$ film is being grown on GaAs by atomic layer deposition. The target is 15 nm, 40 cycles are done, and an ellipsometer reads 3.197 nm. How many cycles remain?

A recipe based on 0.1 nm per cycle orders 110 more. The average growth so far, $3.197/40=0.0799$ nm/cycle, gives $(15-3.197)/0.0799\simeq148$. The filter derived below estimates a thickness of 3.189 nm and a present growth per cycle (GPC) of 0.0964 nm, which gives $(15-3.189)/0.0964\simeq123$. These numbers come from one simulated run with a nucleation delay. The choice depends on the present growth rate, and on whether the model behind its estimate can be trusted at cycle 40.

Two simple estimates fail in opposite ways. The difference of successive readings follows the present rate, but if each reading has independent variance $R$, the difference has variance $2R$. With a thickness noise of 0.0178 nm, its standard deviation is $\sqrt2\times0.0178=0.025$ nm, a quarter of the GPC. The average since the start suppresses noise but keeps the slow early cycles in the estimate. A useful scheme needs a finite memory set by the noise and by how fast growth can change, and a signal that the growth model has failed.

\section{From two angles to one thickness}

Take the time factor $e^{+i\omega t}$, indices $N=n-ik$, and $\rho=r_p/r_s=\tan\Psi\,e^{i\Delta}$. Label ambient, film and substrate 0, 1 and 2. The interface coefficients are
\begin{align}
r^{p}_{ij}&=\frac{N_j\cos\theta_i-N_i\cos\theta_j}{N_j\cos\theta_i+N_i\cos\theta_j},&
r^{s}_{ij}&=\frac{N_i\cos\theta_i-N_j\cos\theta_j}{N_i\cos\theta_i+N_j\cos\theta_j}.
\end{align}
For a uniform film of thickness $d$, summing the multiple reflections gives, for each polarization,
\begin{equation}
r=\frac{r_{01}+r_{12}X}{1+r_{01}r_{12}X},\qquad X=e^{-4\pi iN_1d\cos\theta_1/\lambda}.
\end{equation}
In the quotient rule the terms containing $r_{12}^2X$ cancel, so
\begin{equation}
\frac{dr}{dd}=\frac{r_{12}(1-r_{01}^2)}{(1+r_{01}r_{12}X)^2}\frac{dX}{dd},\qquad
\frac{dX}{dd}=-\frac{4\pi iN_1\cos\theta_1}{\lambda}X .
\end{equation}
Since $\ln\rho=\ln\tan\Psi+i\Delta$ and $d\ln\tan\Psi=2\,d\Psi/\sin2\Psi$,
\begin{equation}
\Psi'=\tfrac12\sin2\Psi\,\mathrm{Re}\frac{d\ln\rho}{dd},\qquad
\Delta'=\mathrm{Im}\frac{d\ln\rho}{dd},
\end{equation}
in radians per unit thickness.

Let the angles have independent Gaussian noise $\sigma_\Psi,\sigma_\Delta$. Divide each residual by its noise to form a vector $\boldsymbol\rho_{\rm res}$. Near the correct thickness,
\begin{equation}
\boldsymbol\rho_{\rm res}=\mathbf t\,\epsilon+\boldsymbol\nu,\qquad
\mathbf t=(\Psi'/\sigma_\Psi,\ \Delta'/\sigma_\Delta),
\end{equation}
where $\epsilon$ is the thickness correction and $\boldsymbol\nu$ has unit covariance. Minimizing $|\boldsymbol\rho_{\rm res}-\mathbf t\epsilon|^2$ gives
\begin{equation}
\hat\epsilon=\frac{\mathbf t\cdot\boldsymbol\rho_{\rm res}}{|\mathbf t|^2},\qquad
R=\frac1{|\mathbf t|^2}.
\end{equation}
Iteration yields the thickness reading $z$. The other projection,
\begin{equation}
u=\mathbf n\cdot\boldsymbol\rho_{\rm res},\qquad
\mathbf n=\frac{\mathrm{sgn}(t_\Delta)}{|\mathbf t|}(t_\Delta,-t_\Psi),
\end{equation}
has unit variance. Because $\mathbf n\perp\mathbf t$, the noises of $z$ and $u$ are independent to first order. A change of film thickness moves $z$ and leaves the mean of $u$ at zero; an error in the optical model can move both.

At 632.8 nm and $70^\circ$, with $\sigma_\Psi=0.02^\circ$ and $\sigma_\Delta=0.05^\circ$, the bare-surface slopes are 0.0500 and $-3.195$ degree/nm. Thus $\mathbf t=(2.50,-63.9)$ nm$^{-1}$ and $\sqrt R=1/63.9=0.0156$ nm. At 15 nm the noise is 0.0218 nm. The filter uses $R_k$ at the planned thickness, so its gains do not depend on the data.

\section{A memory derived from the growth model}

Let $d_k$ be the thickness after cycle $k$ and $g_k$ the growth of the next cycle. The model is
\begin{equation}
d_{k+1}=d_k+g_k,\qquad g_{k+1}=g_k+w_k,\qquad z_k=d_k+v_k,
\end{equation}
with independent zero-mean Gaussian $w_k$ and $v_k$, of variances $q$ and $R_k$. Put $x=(d,g)^T$, $H=(1,0)$ and
\begin{equation}
F=\begin{pmatrix}1&1\\0&1\end{pmatrix},\qquad Q=\begin{pmatrix}0&0\\0&q\end{pmatrix}.
\end{equation}
Before a reading, the state has conditional mean $\hat x$ and covariance $P$. Write $\tilde x=x-\hat x$. The innovation is the part of the reading that was not predicted,
\begin{equation}
e=z-H\hat x=H\tilde x+v,\qquad S=\mathrm{var}(e)=P_{dd}+R .
\end{equation}
Choose $K$ so that $\tilde x-Ke$ is uncorrelated with $e$:
\begin{equation}
0=\mathrm{cov}(\tilde x-Ke,e)=PH^T-KS,\qquad K=\frac1S\begin{pmatrix}P_{dd}\\P_{dg}\end{pmatrix}.
\end{equation}
For Gaussian variables zero correlation means independence. The conditional mean therefore becomes $\hat x+Ke$, and the covariance becomes
\begin{equation}
P^+=P-KHP-PH^TK^T+KSK^T=P-KSK^T,
\end{equation}
because $PH^T=KS$. Prediction to the next cycle gives $F(\hat x+Ke)$ and $FP^+F^T+Q$.

\subsection{The steady filter and its two limits}

For constant $R$, write $K=(K_d,K_g)^T$. In the steady state the three covariance elements repeat:
\begin{align}
q&=K_g^2S,\\
P^+_{gg}&=K_dK_gS,\\
K_d^2S&=2P^+_{dg}+P^+_{gg}.
\end{align}
Since $P^+_{dg}=P_{dg}-K_dK_gS=K_g(1-K_d)S$, the last line becomes
\begin{equation}
K_d^2=2K_g(1-K_d)+K_dK_g=K_g(2-K_d).
\end{equation}
Also $R=S-P_{dd}=(1-K_d)S$. Set $K_d=1-r^2$ with $0<r<1$. Then
\begin{equation}
K_g=\frac{(1-r^2)^2}{1+r^2},\qquad
s\equiv\sqrt{\frac qR}=\frac{K_g}{r}=\frac{(1/r-r)^2}{1/r+r}.
\end{equation}
With $U=r+1/r$ the numerator is $U^2-4$, so $U^2-sU-4=0$ and
\begin{equation}
U=\frac{s+\sqrt{s^2+16}}2,\qquad r=\frac{U-\sqrt{U^2-4}}2 .
\end{equation}
Prediction errors propagate with $F(I-KH)$, whose determinant is $1-K_d=r^2$ and whose trace is $1+r^2-K_g$. Because $(1-r)^2<K_g<(1+r)^2$, the trace lies between $-2r$ and $2r$. The eigenvalues are therefore a complex pair of modulus $r$, and the memory is $-1/\ln r$ cycles.

For $s\ll1$, put $r=1-\delta$. Then $U\simeq2+\delta^2$ while the quadratic gives $U\simeq2+s/2$. Hence $\delta\simeq\sqrt{s/2}$ and the memory is about $\sqrt{2/s}$. For $s\to\infty$, $r\to0$ and both gains tend to one. Then $\hat d=z$, and the new GPC estimate is the difference of successive readings. The noisy naive estimate is thus the optimum for growth that changes wildly from cycle to cycle.

In the example $\sqrt q=0.0003$ nm/cycle. At mid-run $s=0.0003/0.01776=0.0169$, so the approximate memory is $\sqrt{2/0.0169}=10.9$ cycles, in agreement with the full formula. The gains are $K_d=0.168$ and $K_g=0.0154$ per cycle. Over 1000 simulated nominal runs, the rms error of the final GPC is 0.00107 nm/cycle, against 0.00104 predicted by the filter. Differencing the last two readings would give about $\sqrt2\times0.0218=0.031$ nm/cycle.

\section{What the innovations can reveal}

The prediction error is independent of all earlier data, and so is the new $v_k$. Each $e_k$ is therefore independent of the earlier innovations. The filter is linear and uses only past readings for each prediction, so for all readings together
\begin{equation}
\mathbf e=L(\mathbf z-\bar{\mathbf z}),\qquad L\Sigma L^T=D=\mathrm{diag}(S_k),
\end{equation}
where $\bar{\mathbf z}$ is the prior mean, $\Sigma$ the data covariance, and $L$ is lower triangular with unit diagonal.

Suppose nature adds a deterministic apparent thickness $\mathbf b$. The covariance is unchanged, and the innovations acquire the mean $\mathbf m=L\mathbf b$. From $\Sigma^{-1}=L^TD^{-1}L$,
\begin{equation}
\lambda=\sum_k\frac{m_k^2}{S_k}=\mathbf b^T\Sigma^{-1}\mathbf b .
\end{equation}
If the shape is known, the log likelihood ratio is
\begin{equation}
-\tfrac12\sum_k\frac{(e_k-m_k)^2-e_k^2}{S_k}=\sum_k\frac{m_ke_k}{S_k}-\frac\lambda2 .
\end{equation}
Its data-dependent part, divided by $\sqrt\lambda$, has unit variance, and mean $\sqrt\lambda$ when the departure is present. So $\sqrt\lambda$ is the detectability in standard deviations.

\subsection{The straight-line blind spot}

Let the departure be a line, $\mathbf b=A\boldsymbol\alpha$, where row $k$ of $A$ is $(1,k)$. Separate the initial-state covariance $P_0$ from the rest of the data covariance: $\Sigma=V+AP_0A^T$. Define $G=A^TV^{-1}A$ and $W=G^{-1}$. To solve $\Sigma Y=A$, try $Y=V^{-1}AC$:
\begin{equation}
\Sigma Y=A(I+P_0G)C,\qquad C=(I+P_0G)^{-1}.
\end{equation}
Therefore $A^T\Sigma^{-1}A=G(I+P_0G)^{-1}=(P_0+W)^{-1}$, and
\begin{equation}
\lambda=\boldsymbol\alpha^T(P_0+W)^{-1}\boldsymbol\alpha
\le\boldsymbol\alpha^TP_0^{-1}\boldsymbol\alpha,
\end{equation}
because $W$ is positive definite. A broad prior, chosen so that the filter can learn any starting thickness and rate, makes offsets and constant-rate drifts nearly invisible.

The prior standard deviations here are 2 nm and 0.2 nm/cycle. A false drift of 0.002 nm/cycle has $\lambda\le(0.002/0.2)^2=10^{-4}$. It shifts the final GPC estimate by 0.002 nm/cycle, or 2\% of the nominal GPC, without a usable warning. Good innovations do not certify the absolute growth rate.

Curvature is different. If the GPC changes by a constant $a$ each cycle, the steady estimate must gain $a$ per cycle through $K_ge$, so the innovation settles at
\begin{equation}
e_\infty=a/K_g .
\end{equation}
For $a=10^{-4}$ nm/cycle$^2$ this is $10^{-4}/0.0154=0.0065$ nm, a third of the innovation noise of 0.0195 nm. Such a bend must persist and be averaged to be seen.

\section{An alarm, and nucleation}

When the shape is unknown, add the last 12 values of $e_k/\sqrt{S_k}$ and divide by $\sqrt{12}$. Call the result $Z$; form $Z_u$ from $u_k$ in the same way. The sums start at $k=2$, since the first two innovations mainly measure the broad prior, and early sums are divided by the square root of their actual number of terms. In the nominal model both statistics are standard normal. With alarm level 4 and 149 values of each, adding the tail probabilities bounds the false-alarm probability per run by 0.019, whatever the correlation between overlapping windows. The simulated fraction is 0.007.

For a sustained bend, the mean of $Z$ reaches 4 when $e_\infty=4\times0.0195/\sqrt{12}=0.0225$ nm, or $a=0.0225\times0.0154=3.5\times10^{-4}$ nm/cycle$^2$. At this bend a single window alarms about half the time at the mid-run noise. A run offers many windows, so smaller bends that last the whole run are often caught as well: in about 77\% of runs at $2\times10^{-4}$, 37\% at $1.5\times10^{-4}$ and 11\% at $10^{-4}$ nm/cycle$^2$.

Model nucleation by the growth $g_\infty(1-e^{-j/\tau})$ in cycle $j$. Summing the geometric series, the departure from full growth is
\begin{equation}
b_k=-g_\infty\sum_{j=1}^k e^{-j/\tau}=-c(1-e^{-k/\tau}),\qquad
c=\frac{g_\infty}{e^{1/\tau}-1}.
\end{equation}
For $g_\infty=0.1$ nm/cycle and $\tau=8$, $c=0.1/0.1331=0.751$ nm. The detectability is $\sqrt\lambda=26.8$. Once the first two readings have set the starting state, the accelerating growth drives the mean innovation positive, with a peak of 0.107 nm at cycle 21. All 1000 simulated runs raise the thickness alarm, at a median cycle of 9. The normal channel alarms in 0.5\% of them.

This settles the opening question. At cycle 40 of the run shown, $Z=12.0$. The figure of 123 remaining cycles rests on a GPC estimate that is closer to the present rate than the historical average is, but the filter covariance cannot be relied on to cover its error while the alarm stands. Even without an alarm, the random walk of the GPC over 110 further cycles would add an uncertainty of
\begin{equation}
\sqrt q\left(\sum_{m=0}^{109}m^2\right)^{1/2}=0.0003\times662\simeq0.20\ \text{nm}.
\end{equation}
Including the nominal uncertainty of the state at cycle 40 raises this to 0.23 nm, and over 123 cycles the random walk alone gives 0.235 nm. The order should be provisional and revised as readings arrive. At cycle 150, $Z=-0.15$, the filtered thickness is 13.596 nm (the true value is 13.586 nm), and the GPC estimate is 0.0924 nm/cycle. The remaining order is $(15-13.596)/0.0924\simeq15$ cycles.

\section{An alarm is not a cause}

Suppose instead that the film grows normally while an interface oxide disappears, with apparent thickness $b^{\rm ox}_k=ce^{-k/\tau}$. Then
\begin{equation}
b_k-b^{\rm ox}_k=-c .
\end{equation}
The two histories differ by a constant, which lies in the blind spot. The bound gives $\sqrt\lambda\le0.751/2=0.376$ for telling them apart. A two-layer optical calculation, with an oxide of index 1.8 and initial thickness 0.716 nm, also gives 0.376. The normal residual does not help: its largest mean is 0.14 standard deviations. Separating nucleation from this oxide loss needs other information, above all a trusted starting thickness. If that is known to 0.1 nm instead of 2 nm, the detectability rises to about $0.751/0.1=7.5$. Weighing the film can help if the densities are known. Losing the oxide also removes mass, with the same exponential time course, so the two histories differ only in the size of the mass deficit relative to full growth. Per unit area, that deficit is density times thickness.

Substrate warming behaves differently. Let the GaAs warm by 0.2 K per cycle after cycle 60, 18 K in total, with rough slopes $dn/dT=4\times10^{-4}$ and $dk/dT=1.5\times10^{-4}$ K$^{-1}$. The false thickness at the end is only $-0.007$ nm, because with these slopes the effect of the real index ($-0.038$ nm) nearly cancels that of the extinction coefficient ($+0.032$ nm). The mean of $u$ reaches 2.8, almost all of it from the real index. All simulated runs raise the normal alarm, at a median cycle of 99, while 0.5\% raise the thickness alarm. For this drift the ordinary thickness innovation is the wrong place to look, and it stays just as quiet when only one of the two optical constants drifts. A drift of the extinction coefficient alone moves $u$ by only 0.1 and raises neither alarm above its false-alarm rate.

A drift of $\Delta$ caused by a cell window is harder. At cycle 75 a steady 0.0028 degree/cycle imitates about 1\% of the GPC. There $\mathbf t=(9.5,-55.5)$ nm$^{-1}$, so a fraction $9.5/56.3=0.17$ of the normalized $\Delta$ error enters $u$; on the bare surface the fraction is 0.04. Most of the drift is read as growth. The remainder accumulates in $u$, so the normal channel can raise an alarm, but only after the drift has lasted for many cycles.

A thickness alarm alone therefore points to a bend in apparent thickness. It may come from growth, from the interface, from a porous film that becomes denser, or from an instrument drift that is not a straight line. A normal alarm points to a fault in the optical description or its calibration, but not every such fault raises it. Silence in both leaves straight-line errors open, and slow bends as well. A false bend of $10^{-4}$ nm/cycle$^2$ raises the thickness alarm in only about one run in ten, yet over 150 cycles it changes the apparent GPC by 0.015 nm/cycle.

\section{Conditions in a real reactor}

A GPC near 0.1 nm and indices near 1.65 for Al$_2$O$_3$ and $3.9-0.2i$ for GaAs near room temperature are rough typical values; the noise levels and $\tau$ are chosen, and both vary with equipment and surface preparation. The substrate index must be that of the hot surface. Real nuclei break the uniform-film assumption. A 1 nm layer that is half void, described by Bruggeman mixing, reads as 0.71 nm of dense film although it holds 0.50 nm of solid, an excess of 43\%. The excess depends on the shape of the nuclei: the same half-filled layer reads 0.50 nm as flat, wide islands and 0.81 nm as narrow columns. Unless that shape is known, the early $z$ is an optical thickness and not a measure of deposited mass.

Calibration limits the normal channel. An incidence-angle error of $0.01^\circ$ gives $u=-0.81$ on the bare surface; sustained over the window this is $|Z_u|\simeq0.81\sqrt{12}=2.8$, before any physical drift. A film index that is really 0.02 higher than assumed gives a 1.0\% thickness error and $u=-1.5$ at 15 nm, which sustained would mean $|Z_u|\simeq5$. The alarm is then justified, but its cause is a constant error and not a drift.

The noise model matters as well. If successive thickness errors have correlation 0.3, decaying geometrically with separation, the standard deviation of the final $Z$ rises from 1 to 1.17. The nominal level 4 then acts like $4/1.17=3.4$, and false alarms become more frequent. If $u$ has the same correlation, no filter absorbs any of it, and the standard deviation of $Z_u$ rises to 1.3. Independent dose variation of 2\% of the GPC, when included in the filter model, raises the steady innovation variance by 3\%. If it is left out of the model, each thickness step persists over several innovations until the filter catches up. The innovations are then correlated, and the variance of $Z$ rises by more than this figure. The level should be set from several stable reference runs on the same instrument, since one run of 150 cycles holds only about twelve separate windows. The values used throughout are in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
Light 632.8 nm, incidence 70.0 degree
Rough indices: film 1.65, GaAs (3.9-0.2j), oxide 1.8
Noise: Psi 0.02, Delta 0.05 degree
Cycles 150, nominal GPC 0.1 nm/cycle
GPC random step 0.0003 nm/cycle
Prior sd: thickness 2.0 nm, GPC 0.2 nm/cycle
Nucleation length 8.0 cycles; window 12; limit 4.0; runs 1000
k=0: Psi 10.851, Delta 172.139 degree, slopes 0.0500, -3.1947 degree/nm, thickness noise 0.01564 nm
k=75: Psi 11.775, Delta 149.512 degree, slopes 0.1894, -2.7756 degree/nm, thickness noise 0.01776 nm
k=150: Psi 13.562, Delta 130.902 degree, slopes 0.2785, -2.1905 degree/nm, thickness noise 0.02175 nm
Largest whitening error 5.8e-10
Steady (R at k=75): s 0.01689, U 2.008465, r 0.91213
Steady gains Kd 0.16802, Kg 0.01541 per cycle
Memory 10.87 cycles; innovation sd 0.01947 nm
Acceleration 1.0e-04 nm/cycle^2 gives lag 0.00649 nm
Final GPC sd: filter 0.00104, simulated rms 0.00107 nm/cycle
Nominal mean e^2/S 0.9983; lag-1 correlation -0.0015
Correlation of e and u 0.0009
False alarms per run 0.0070; union bound 0.0189
False line 0.002 nm/cycle: lambda 1.00e-04, GPC bias 0.002000 nm/cycle
Nucleation final thickness deficit 0.7510 nm
Nucleation mean innovation peak (k>=2) 0.1066 nm at k=21
Nucleation sqrt(lambda) 26.79; matched mean 26.77, sd 1.017
Nucleation lag-1 correlation 0.835
Nucleation alarms: thickness 1.000, median k=9; normal 0.005
One nucleation run: k, true d, z, filtered d (nm), GPC (nm/cycle), Z
    5 0.1509 0.1704 0.1399 0.02818 0.65
   10 0.4617 0.4932 0.4218 0.04684 5.26
   20 1.3003 1.2835 1.2158 0.07030 16.53
   40 3.2059 3.1972 3.1893 0.09641 12.02
  150 13.5860 13.6045 13.5957 0.09239 -0.15
Look-alike oxide: initial thickness 0.7162 nm
Nucleation versus oxide: sqrt(lambda) 0.376; largest u 0.141
Warming 0.2 K/cycle after k=60, total 18.0 K
Rough thermal slopes: n 4.0e-04, k 1.5e-04 per K
Warming at end: false thickness -0.0068 nm, mean u 2.832
Warming final GPC bias -0.000115 nm/cycle
Warming alarms: thickness 0.005; normal 1.000, median k=99
Film index +0.02: thickness error 1.016 %, final u -1.481
Angle +0.01 degree: bare thickness 0.00358 nm, bare u -0.814
Porous 1 nm layer, 0.5 nm solid: apparent 0.7140 nm
Noise correlation 0.3: final window sd 1.173
Dose noise 0.0020 nm/cycle: innovation variance ratio 1.0322
Window Delta drift faking 1% GPC at k=75: 0.00278 degree/cycle
\end{verbatim}
